# Curvature and Layer Stresses of a Multilayer Interconnect Stack from Thermal Mismatch: verification in Python

```python
"""Thermal curvature and stresses of a free elastic multilayer.

Result under test: [A B; B D][eps0; kappa] = [N_T; M_T], with layer stress
Q(eps0 + z*kappa - e), gives zero net force and moment.
Q: plane-stress stiffness (GPa); e: free thermal strain; h: thickness (um);
z: height (um); A, B, D: stretching, coupling and bending stiffness;
N_T, M_T: thermal force and moment; kappa = -w'' (1/um).
Negative kappa means that the wafer edges rise. Tension is positive.
The laminate result is the limit of large lateral size over thickness.
"""
import numpy as np


def isotropic_q(young, poisson):
    return young / (1 - poisson**2) * np.array(
        [[1, poisson, 0], [poisson, 1, 0], [0, 0, (1 - poisson) / 2]])


def mid_heights(h, z_bottom):
    return z_bottom + np.cumsum(h) - h / 2


def assemble(h, q, e, z_bottom):
    zm = mid_heights(h, z_bottom)
    a = np.einsum('k,kij->ij', h, q)
    b = np.einsum('k,kij->ij', h * zm, q)
    d = np.einsum('k,kij->ij', h * zm**2 + h**3 / 12, q)
    nt = np.einsum('k,kij,kj->i', h, q, e)
    mt = np.einsum('k,kij,kj->i', h * zm, q, e)
    return a, b, d, nt, mt


def solve_stack(h, q, e, z_bottom):
    a, b, d, nt, mt = assemble(h, q, e, z_bottom)
    x = np.linalg.solve(np.block([[a, b], [b, d]]), np.r_[nt, mt])
    return x[:3], x[3:]


def resultants(h, q, e, z_bottom, eps0, kappa):
    """Integrate recovered stress; also return an absolute force scale."""
    points, weights = np.polynomial.legendre.leggauss(3)
    force, moment, scale = np.zeros(3), np.zeros(3), 0.0
    for hk, qk, ek, zm in zip(h, q, e, mid_heights(h, z_bottom)):
        for p, w in zip(points, weights):
            z = zm + p * hk / 2
            stress = qk @ (eps0 + z * kappa - ek)
            force += w * hk / 2 * stress
            moment += w * hk / 2 * z * stress
            scale += w * hk / 2 * np.max(np.abs(stress))
    return force, moment, scale


def biaxial_strain(alpha_dt):
    return np.array([[x, x, 0.0] for x in alpha_dt])


def cubic_biaxial_modulus(c11, c12, c44, normal):
    """Apply unit biaxial stress normal to the given cubic direction."""
    n = np.array(normal, float)
    n /= np.linalg.norm(n)
    plane = np.eye(3) - np.outer(n, n)
    block = np.full((3, 3), c12) + (c11 - c12) * np.eye(3)
    strain = plane / (2 * c44)
    np.fill_diagonal(strain, np.linalg.solve(block, np.diag(plane)))
    inside = plane @ strain @ plane
    g = np.trace(inside) / 2
    assert np.allclose(inside, g * plane, atol=1e-12)
    return 1 / g


def disk_finite_elements(h, young, poisson, e, radius, nz=2):
    """Axisymmetric elasticity with nine-node elements and a free edge.

    The outer 8 um has the same fine radial mesh for every radius.
    """
    levels = np.r_[0, np.cumsum(h)]
    ze = np.r_[np.concatenate([np.linspace(levels[k], levels[k + 1], nz + 1)[:-1]
                              for k in range(len(h))]), levels[-1]]
    re = np.r_[np.linspace(0, radius - 8, 5)[:-1],
               np.linspace(radius - 8, radius, 17)]
    nr = len(re) - 1
    node_z, node_r = 2 * (len(ze) - 1) + 1, 2 * nr + 1
    r_nodes = np.empty(node_r)
    r_nodes[0::2], r_nodes[1::2] = re, (re[:-1] + re[1:]) / 2
    size = 2 * node_z * node_r
    stiffness, load = np.zeros((size, size)), np.zeros(size)
    points, weights = np.polynomial.legendre.leggauss(3)

    def shape(x):
        return np.array([x * (x - 1) / 2, 1 - x*x, x * (x + 1) / 2])

    def slope(x):
        return np.array([x - 0.5, -2 * x, x + 0.5])

    for i in range(nr):
        hr = (re[i + 1] - re[i]) / 2
        for j in range(len(ze) - 1):
            k = j // nz
            shear = young[k] / (2 * (1 + poisson[k]))
            lam = young[k] * poisson[k] / (
                (1 + poisson[k]) * (1 - 2 * poisson[k]))
            c = np.zeros((4, 4))
            c[:3, :3] = lam + 2 * shear * np.eye(3)
            c[3, 3] = shear
            ids = np.array([(2*i + p) * node_z + 2*j + s
                            for p in range(3) for s in range(3)])
            dofs = np.column_stack([2 * ids, 2 * ids + 1]).ravel()
            hz = (ze[j + 1] - ze[j]) / 2
            for x, wx in zip(points, weights):
                for y, wy in zip(points, weights):
                    r = re[i] + (1 + x) * hr
                    dr = np.outer(slope(x), shape(y)).ravel() / hr
                    dz = np.outer(shape(x), slope(y)).ravel() / hz
                    bm = np.zeros((4, 18))
                    bm[0, 0::2] = dr
                    bm[1, 1::2] = dz
                    bm[2, 0::2] = np.outer(shape(x), shape(y)).ravel() / r
                    bm[3, 0::2] = dz
                    bm[3, 1::2] = dr
                    weight = wx * wy * r * hr * hz
                    stiffness[np.ix_(dofs, dofs)] += weight * bm.T @ c @ bm
                    load[dofs] += weight * bm.T @ c @ np.array(
                        [e[k], e[k], e[k], 0])
    fixed = np.r_[2 * np.arange(node_z), 1]
    free = np.setdiff1d(np.arange(size), fixed)
    displacement = np.zeros(size)
    displacement[free] = np.linalg.solve(
        stiffness[np.ix_(free, free)], load[free])
    return r_nodes, displacement.reshape(node_r, node_z, 2)


def interior_curvature(r_nodes, disp, node):
    return -2 * (disp[node, 0, 1] - disp[0, 0, 1]) / r_nodes[node]**2


# Three-dimensional elasticity against the laminate solution.
test_h = np.array([1.0, 0.4, 0.6])
test_young, test_nu = [160.0, 70.0, 120.0], [0.28, 0.17, 0.34]
test_e = np.array([0.0, -0.001, 0.002])
test_q = np.array([isotropic_q(y, n) for y, n in zip(test_young, test_nu)])
te0, tk = solve_stack(test_h, test_q, biaxial_strain(test_e), 0.0)
top_strain = te0[0] + test_h.sum() * tk[0]
test_radii = [20.0, 40.0, 80.0]
fe_kappa, fe_top = [], []
for test_radius in test_radii:
    r_nodes, disp = disk_finite_elements(
        test_h, test_young, test_nu, test_e, test_radius)
    k_inner = interior_curvature(r_nodes, disp, 2)
    k_outer = interior_curvature(r_nodes, disp, 4)
    # A finite-radius shift is uniform inside, not a decaying tail.
    assert abs(k_outer - k_inner) < 1e-4 * abs(tk[0])
    fe_kappa.append(k_inner)
    fe_top.append(disp[2, -1, 0] / r_nodes[2])
    if test_radius == test_radii[0]:
        near = np.argmin(abs(r_nodes - (test_radius - test_h.sum())))
        edge_error = abs(disp[near, -1, 0] / r_nodes[near]
                         - top_strain) / np.max(abs(test_e))
# Remove terms in 1/radius and 1/radius**2 from successive doublings.
limit_weights = np.array([1, -6, 8]) / 3
limit_kappa = limit_weights @ fe_kappa
limit_top = limit_weights @ fe_top
assert abs(limit_kappa / tk[0] - 1) < 1e-3
assert abs(limit_top - top_strain) < 1e-3 * np.max(abs(test_e))

# Direct energy minimization for fully anisotropic layers.
rng = np.random.default_rng(4)
rh = np.array([1.2, 0.3, 0.7, 0.5])
rq = np.array([m @ m.T + np.eye(3) for m in rng.normal(size=(4, 3, 3))])
re = rng.normal(size=(4, 3)) * 1e-3
rows, targets = [], []
gp, gw = np.polynomial.legendre.leggauss(3)
for hk, qk, ek, zm in zip(rh, rq, re, mid_heights(rh, -0.4)):
    root = np.linalg.cholesky(qk).T
    for p, w in zip(gp, gw):
        factor = np.sqrt(w * hk / 2) * root
        rows.append(factor @ np.hstack(
            [np.eye(3), (zm + p * hk / 2) * np.eye(3)]))
        targets.append(factor @ ek)
minimum = np.linalg.lstsq(np.vstack(rows), np.concatenate(targets),
                          rcond=None)[0]
r0, rk = solve_stack(rh, rq, re, -0.4)
assert np.allclose(minimum, np.r_[r0, rk], rtol=1e-9, atol=1e-13)
rf, rm, rs = resultants(rh, rq, re, -0.4, r0, rk)
assert np.max(abs(rf)) < 1e-11 * rs
assert np.max(abs(rm)) < 1e-11 * rs * rh.sum()
shifted0, shiftedk = solve_stack(rh, rq, re, 2.6)
assert np.allclose(shiftedk, rk, rtol=1e-9, atol=1e-12)
assert np.allclose(shifted0 + 3 * shiftedk, r0, rtol=1e-9, atol=1e-12)
same0, samek = solve_stack(rh, rq, np.tile(re[0], (4, 1)), -0.4)
assert np.allclose(same0, re[0], rtol=1e-9, atol=1e-12)
assert np.allclose(samek, 0, atol=1e-12)
pick = [0, 1, 0]
_, symk = solve_stack(rh[pick], rq[pick], re[pick], 0.3)
assert np.allclose(symk, 0, atol=1e-12)

# Timoshenko bimetal formula with biaxial moduli.
bh, be = np.array([1.3, 0.6]), np.array([0.0005, -0.0012])
bq = np.array([isotropic_q(150, 0.25), isotropic_q(90, 0.32)])
bmod = bq[:, 0, 0] + bq[:, 0, 1]
m, n = bh[0] / bh[1], bmod[0] / bmod[1]
bimetal = 6 * (be[1] - be[0]) * (1 + m)**2 / (bh.sum() * (
    3 * (1 + m)**2 + (1 + m*n) * (m*m + 1 / (m*n))))
_, bk = solve_stack(bh, bq, biaxial_strain(be), 0)
assert abs(bk[0] / bimetal - 1) < 1e-10

# Interconnect monitor wafer: rough typical material data.
names = ['Si', 'SiO2', 'Ta', 'Cu', 'SiN']
h = np.array([775.0, 0.500, 0.020, 1.000, 0.050])
alpha = np.array([2.8, 0.5, 6.3, 17.0, 2.0]) * 1e-6
film_young, film_nu = [70, 185, 128, 200], [0.17, 0.34, 0.34, 0.25]
c11, c12, c44 = 166.0, 64.0, 80.0
q_si = np.array([[c11 - c12**2/c11, c12 - c12**2/c11, 0],
                 [c12 - c12**2/c11, c11 - c12**2/c11, 0],
                 [0, 0, c44]])
full_c = np.diag([c11-c12]*3 + [c44]*3)
full_c[:3, :3] += c12
inplane = [0, 1, 5]
assert np.allclose(q_si, np.linalg.inv(
    np.linalg.inv(full_c)[np.ix_(inplane, inplane)]))
q = np.array([q_si] + [isotropic_q(y, v) for y, v in zip(film_young, film_nu)])
modulus = q[:, 0, 0] + q[:, 0, 1]
assert np.isclose(modulus[0], cubic_biaxial_modulus(
    c11, c12, c44, [0, 0, 1]))
hot, cold, radius = 100.0, 25.0, 150000.0
dt = cold - hot
free_strain = alpha * dt
e = biaxial_strain(free_strain)
z0 = -h[0] / 2
eps0, kappa = solve_stack(h, q, e, z0)
assert np.isclose(eps0[0], eps0[1], rtol=1e-8, atol=0)
assert np.isclose(kappa[0], kappa[1], rtol=1e-8, atol=0)
zm = mid_heights(h, z0)
a, b, d, nt, mt = assemble(h, q, e, z0)
sa, sb, sd = [x[0, 0] + x[0, 1] for x in (a, b, d)]
det = sa * sd - sb**2
scalar_k = (sa * mt[0] - sb * nt[0]) / det
scalar_e = (sd * nt[0] - sb * mt[0]) / det
assert np.isclose(scalar_k, kappa[0], rtol=1e-8, atol=0)
assert np.isclose(scalar_e, eps0[0], rtol=1e-8, atol=0)
stress = np.array([(q[k] @ (eps0 + zm[k]*kappa - e[k]))[0]
                   for k in range(len(h))]) * 1000
si_bottom, si_top = [(q[0] @ (eps0 + z*kappa - e[0]))[0] * 1000
                     for z in (-h[0]/2, h[0]/2)]
zero_fraction = -si_bottom / (si_top - si_bottom)
cu_variation = modulus[3] * kappa[0] * h[3] * 1000
force, moment, scale = resultants(h, q, e, z0, eps0, kappa)
force_rel = np.max(abs(force)) / scale
moment_rel = np.max(abs(moment)) / (scale * h.sum())
assert force_rel < 1e-9 and moment_rel < 1e-9

# Omitting coupling is a deliberate failure case.
wrong0, wrongk = np.linalg.solve(a, nt), np.linalg.solve(d, mt)
wf, wm, ws = resultants(h, q, e, z0, wrong0, wrongk)
wrong_moment = np.max(abs(wm)) / (ws * h.sum())
assert wrong_moment > 1e-3


def thin_film_curvature(thickness):
    film_stress = modulus[1:] * (free_strain[0] - free_strain[1:])
    return -6 * np.sum(film_stress * thickness[1:]) / (
        modulus[0] * thickness[0]**2)


stoney = thin_film_curvature(h)
thin_h = np.r_[h[0], h[1:] / 10]
_, thin_k = solve_stack(thin_h, q, e, z0)
stoney_error = stoney / kappa[0] - 1
thin_error = thin_film_curvature(thin_h) / thin_k[0] - 1
assert 9 < stoney_error / thin_error < 11

# Neglected effects for the same wafer.
cu_constants = (168.0, 121.0, 75.0)
cu111 = cubic_biaxial_modulus(*cu_constants, [1, 1, 1])
texture_q = q.copy()
texture_q[3] *= cu111 / modulus[3]
tx0, txk = solve_stack(h, texture_q, e, z0)
texture_stress = (texture_q[3] @ (tx0 + zm[3]*txk - e[3]))[0] * 1000
yield_stress = 350.0
yield_drop = abs(dt) * yield_stress / stress[3]
yield_drop_111 = abs(dt) * yield_stress / texture_stress
large_drop = 325.0
le = biaxial_strain(-alpha * large_drop)
l0, lk = solve_stack(h, q, le, z0)
large_stress = (q[3] @ (l0 + zm[3]*lk - le[3]))[0] * 1000
alpha_shift = 0.2e-6
other_alpha = alpha.copy()
other_alpha[0] -= alpha_shift
_, alpha_k = solve_stack(h, q, biaxial_strain(other_alpha * dt), z0)

# Test-disk shift at the thickness/radius ratio of the wafer.
wafer_ratio = h.sum() / radius
r_nodes, disp = disk_finite_elements(
    test_h, test_young, test_nu, test_e, test_h.sum() / wafer_ratio)
size_shift = interior_curvature(r_nodes, disp, 2) / tk[0] - 1
assert abs(size_shift) < wafer_ratio

# Minimize membrane energy for a spherical wafer, u = a*r + b*r**3.
nu_si = q_si[0, 1] / q_si[0, 0]
points, weights = np.polynomial.legendre.leggauss(8)
rho, wr = (points + 1) / 2, weights / 2
root = np.linalg.cholesky([[1, nu_si], [nu_si, 1]]).T
design, target = [], []
for r, w in zip(rho, wr):
    factor = np.sqrt(w * r) * root
    design.append(factor @ np.array([[1, 3*r*r], [1, r*r]]))
    target.append(factor @ np.array([-r*r/2, 0]))
design, target = np.vstack(design), np.concatenate(target)
fit = np.linalg.lstsq(design, target, rcond=None)[0]
membrane_integral = np.sum((design @ fit - target)**2)
young_si = modulus[0] * (1 - nu_si)
membrane = (np.pi * young_si * h[0] / (1 - nu_si**2)
            * kappa[0]**4 * radius**6 * membrane_integral)
bending = np.pi * radius**2 * modulus[0] * h[0]**3 * kappa[0]**2 / 12
stiffening = 2 * membrane / bending
stiffening_formula = (1-nu_si) * kappa[0]**2 * radius**4 / (16*h[0]**2)
assert np.isclose(stiffening, stiffening_formula, rtol=1e-8, atol=0)

print(f'Temperatures: {hot:.0f} to {cold:.0f} C; change {dt:.0f} K')
print(f'Si C11, C12, C44: {c11:.0f}, {c12:.0f}, {c44:.0f} GPa')
for k, name in enumerate(names):
    print(f'{name}: h {h[k]:.3f} um; alpha {alpha[k]*1e6:.1f} ppm/K; '
          f'biaxial M {modulus[k]:.2f} GPa')
for k in range(1, len(h)):
    print(f'{names[k]} input: E {film_young[k-1]} GPa; nu {film_nu[k-1]:.2f}')
for k, name in enumerate(names):
    print(f'{name}: mid-height {zm[k]:.3f} um; '
          f'free strain {free_strain[k]*1e6:.1f} ppm')
print(f'Scalar A: {sa:.3f} GPa um')
print(f'Scalar B: {sb:.3f} GPa um^2')
print(f'Scalar D: {sd:.7e} GPa um^3')
print(f'Thermal force N_T: {nt[0]:.7f} GPa um')
print(f'Thermal moment M_T: {mt[0]:.6f} GPa um^2')
print(f'Reference strain: {eps0[0]*1e6:.4f} ppm')
print(f'Curvature kappa: {kappa[0]*1e6:.6f} 1/m')
print(f'Radius magnitude: {1e-6/abs(kappa[0]):.2f} m')
print(f'Wafer radius: {radius/1000:.0f} mm')
print(f'Edge rise: {-kappa[0]*radius**2/2:.2f} um')
for k in range(1, len(h)):
    print(f'{names[k]} mean stress: {stress[k]:.3f} MPa; '
          f'force {stress[k]*h[k]:.3f} N/m')
print(f'Si stress bottom, top: {si_bottom:.4f}, {si_top:.4f} MPa')
print(f'Si zero-stress height / thickness: {zero_fraction:.4f}')
print(f'Cu stress, top minus bottom: {cu_variation:.5f} MPa')
print(f'Relative force residual: {force_rel:.1e}')
print(f'Relative moment residual: {moment_rel:.1e}')
print(f'Curvature with B omitted: {wrongk[0]*1e6:.6f} 1/m')
print(f'Relative moment residual with B omitted: {wrong_moment:.3e}')
print(f'Thin-film curvature: {stoney*1e6:.6f} 1/m')
print(f'Thin-film error: {100*stoney_error:.3f} %')
print(f'Thin-film error, films 10x thinner: {100*thin_error:.4f} %')
print('Cu C11, C12, C44: %.0f, %.0f, %.0f GPa' % cu_constants)
print(f'Cu (111) biaxial modulus: {cu111:.2f} GPa')
print(f'Cu (111) stress: {texture_stress:.2f} MPa')
print(f'Cu (111) curvature: {txk[0]*1e6:.6f} 1/m')
print(f'Rough Cu yield stress: {yield_stress:.0f} MPa')
print(f'Cooling to yield, isotropic/(111): {yield_drop:.1f}/'
      f'{yield_drop_111:.1f} K')
print(f'Elastic Cu stress for {large_drop:.0f} K cooling: '
      f'{large_stress:.1f} MPa')
print(f'Si alpha lower by {alpha_shift*1e6:.1f} ppm/K: curvature magnitude '
      f'{100*(alpha_k[0]/kappa[0]-1):+.2f} %')
print(f'Finite-deflection stiffening: {100*stiffening:.3f} %')
for test_radius, value in zip(test_radii, fe_kappa):
    print(f'Test disk, radius/thickness {test_radius/test_h.sum():.0f}: '
          f'FE curvature shift {100*(value/tk[0]-1):+.4f} %')
print(f'FE/laminate curvature, large-radius limit: {limit_kappa/tk[0]:.7f}')
print(f'Test-disk shift at wafer thickness/radius {wafer_ratio:.5f}: '
      f'{100*size_shift:+.4f} %')
print(f'FE hoop-strain error one thickness from edge: '
      f'{100*edge_error:.3f} % of largest free strain')
print('all good')
```

Running it gives:

```
Temperatures: 100 to 25 C; change -75 K
Si C11, C12, C44: 166, 64, 80 GPa
Si: h 775.000 um; alpha 2.8 ppm/K; biaxial M 180.65 GPa
SiO2: h 0.500 um; alpha 0.5 ppm/K; biaxial M 84.34 GPa
Ta: h 0.020 um; alpha 6.3 ppm/K; biaxial M 280.30 GPa
Cu: h 1.000 um; alpha 17.0 ppm/K; biaxial M 193.94 GPa
SiN: h 0.050 um; alpha 2.0 ppm/K; biaxial M 266.67 GPa
SiO2 input: E 70 GPa; nu 0.17
Ta input: E 185 GPa; nu 0.34
Cu input: E 128 GPa; nu 0.34
SiN input: E 200 GPa; nu 0.25
Si: mid-height 0.000 um; free strain -210.0 ppm
SiO2: mid-height 387.750 um; free strain -37.5 ppm
Ta: mid-height 388.010 um; free strain -472.5 ppm
Cu: mid-height 388.520 um; free strain -1275.0 ppm
SiN: mid-height 389.045 um; free strain -150.0 ppm
Scalar A: 140259.264 GPa um
Scalar B: 99062.711 GPa um^2
Scalar D: 7.0459796e+09 GPa um^3
Thermal force N_T: -29.6543885 GPa um
Thermal moment M_T: -98.489434 GPa um^2
Reference strain: -211.4178 ppm
Curvature kappa: -0.011006 1/m
Radius magnitude: 90.86 m
Wafer radius: 150 mm
Edge rise: 123.81 um
SiO2 mean stress: -15.028 MPa; force -7.514 N/m
Ta mean stress: 71.985 MPa; force 1.440 N/m
Cu mean stress: 205.441 MPa; force 205.441 N/m
SiN mean stress: -17.520 MPa; force -0.876 N/m
Si stress bottom, top: 0.5143, -1.0265 MPa
Si zero-stress height / thickness: 0.3338
Cu stress, top minus bottom: -0.00213 MPa
Relative force residual: 1.8e-15
Relative moment residual: 6.9e-16
Curvature with B omitted: -0.013978 1/m
Relative moment residual with B omitted: 4.280e-02
Thin-film curvature: -0.011056 1/m
Thin-film error: 0.461 %
Thin-film error, films 10x thinner: 0.0460 %
Cu C11, C12, C44: 168, 121, 75 GPa
Cu (111) biaxial modulus: 259.86 GPa
Cu (111) stress: 274.75 MPa
Cu (111) curvature: -0.014842 1/m
Rough Cu yield stress: 350 MPa
Cooling to yield, isotropic/(111): 127.8/95.5 K
Elastic Cu stress for 325 K cooling: 890.2 MPa
Si alpha lower by 0.2 ppm/K: curvature magnitude +1.91 %
Finite-deflection stiffening: 0.461 %
Test disk, radius/thickness 10: FE curvature shift -0.0689 %
Test disk, radius/thickness 20: FE curvature shift -0.0343 %
Test disk, radius/thickness 40: FE curvature shift -0.0171 %
FE/laminate curvature, large-radius limit: 1.0000000
Test-disk shift at wafer thickness/radius 0.00518: +0.0006 %
FE hoop-strain error one thickness from edge: 0.107 % of largest free strain
all good
```
